# Stronger coupling and electron transfer at an electrode: where solvent relaxation takes over: test program

```python
"""
Result under test: electron transfer between a metal and a redox level in a slow
solvent follows the golden rule only at weak coupling. With k_GR the golden-rule
rate and k_S the solvent-controlled rate, the true one-way rate k satisfies
    1/k_S + 1/k_GR  <=  1/k  <=  1/k_S + C/k_GR     (high barrier, width << KT),
and the relaxation rate of the solvent coordinate never exceeds 1/tau.
Symbols: x level energy from the Fermi energy (eV); LAM reorganization energy (eV);
TAU solvent relaxation time (s); KT thermal energy (eV); width = 2 pi rho V^2 full
level width (eV); gamma = width/hbar (1/s); kappa = k_GR/k_S.
State O: level empty, well at x=+LAM. State R: level filled, well at x=-LAM.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, quad
from scipy.linalg import eig_banded, eigh_tridiagonal, eigh
from scipy.special import expit, loggamma

KB = const.k / const.e
HBAR = const.hbar / const.e
TEMP = 298.15
KT = KB * TEMP
LAM = 0.8
TAU = 100e-12
RHO = 0.3            # metal states per eV seen by the level


def make_grid(reorg, points=801):
    edge = reorg + 6 * np.sqrt(2 * reorg * KT)
    return np.linspace(-edge, edge, points)


def two_state_rate(fill, empty, x, reorg, tau):
    """Half the slowest relaxation eigenvalue of the diffusion-hopping equations."""
    h = x[1] - x[0]
    jump = 2 * reorg * KT / tau / h**2
    u_o = (x - reorg)**2 / (4 * reorg * KT)
    band = np.zeros((3, 2 * len(x)))
    for offset, u, hop in ((0, u_o, fill), (1, u_o + x / KT, empty)):
        leave = np.zeros(len(x))
        leave[:-1] += np.exp(-np.diff(u) / 2)
        leave[1:] += np.exp(np.diff(u) / 2)
        band[0, offset::2] = jump * leave + hop
    band[1, 0::2] = -np.sqrt(fill * empty)
    band[2, :-2] = -jump
    low = eig_banded(band * tau, lower=True, eigvals_only=True,
                     select='i', select_range=(0, 1))
    assert abs(low[0]) < 1e-3 * low[1]      # equilibrium is stationary
    return low[1] / (2 * tau)


X = make_grid(LAM)


def full_rate(gamma, tau=TAU):
    return two_state_rate(gamma * expit(-X / KT), gamma * expit(X / KT), X, LAM, tau)


def limits(kt):
    """Quadratures: k_GR/gamma, k_S, and the bound coefficient C."""
    z = np.sqrt(4 * np.pi * LAM * kt)
    wide = np.linspace(-4, 4, 80001)
    golden = trapezoid(expit(-wide / kt) * np.exp(-(wide - LAM)**2 / (4 * LAM * kt)), wide) / z
    y = np.linspace(-LAM, LAM, 40001)
    u_o = (y - LAM)**2 / (4 * LAM * kt)
    u_ad = -np.logaddexp(-u_o, -u_o - y / kt)
    k_s = 2 * LAM * kt / TAU / (z * trapezoid(np.exp(u_ad), y))
    f = expit(-y / kt)
    slope = f * (1 - f) / kt
    c_bound = z * golden * trapezoid(slope**2 / f * np.exp(u_o), y)
    return golden, k_s, c_bound


GOLDEN, K_S, C_BOUND = limits(KT)

# Hopping law from exact one-electron dynamics of a level in a discretized band
levels = np.linspace(-0.5, 0.5, 1001)
spacing = levels[1] - levels[0]
width_test, x_test = 0.002, 0.03
ham = np.diag(np.append(levels, x_test))
ham[-1, :-1] = ham[:-1, -1] = np.sqrt(width_test * spacing / (2 * np.pi))
energy, vec = eigh(ham)
hop_error = 0.0
for s in (0.5, 1.0, 2.0):
    amp = (vec[-1] * np.exp(-1j * energy * s / width_test)) @ vec.T
    filled = np.sum(expit(-levels / KT) * np.abs(amp[:-1])**2)
    hop_error = max(hop_error, abs(filled - expit(-x_test / KT) * (1 - np.exp(-s))))
assert hop_error < 0.01     # corrections of order width/KT are expected

# Closed forms for a high barrier, with their leading correction
z_well = np.sqrt(4 * np.pi * LAM * KT)
boltz = np.exp(-LAM / (4 * KT))
golden_lead = np.pi * KT * boltz / z_well
ks_lead = 2 * LAM * boltz / (np.pi * TAU * z_well)
delta = np.pi**2 * KT / (4 * LAM)
assert abs(GOLDEN / golden_lead - 1 + delta) < 4 * delta**2
assert abs(K_S / ks_lead - 1 + delta) < 4 * delta**2
gamma_one = K_S / GOLDEN                # hopping rate at kappa = 1
kappa_lead = np.pi**2 * KT * gamma_one * TAU / (2 * LAM)
assert abs(kappa_lead - 1) < 0.05

# Two-sided bound against eigenvalues over five decades of kappa
kappas = np.logspace(-2, 3, 21)
curve = np.array([full_rate(q * gamma_one) for q in kappas])
series = K_S * kappas / (1 + kappas)
lower = K_S * kappas / (C_BOUND + kappas)
assert np.all(curve < 1.01 * series)    # 1%: allowance for the finite barrier
assert np.all(curve > 0.99 * lower)
assert np.all(np.diff(curve) > 0)
assert abs(curve[0] / (kappas[0] * K_S) - 1) < 0.02
assert abs(curve[-1] / K_S - 1) < 0.01

# First correction at strong coupling
inv_a, inv_b = (K_S / full_rate(q * gamma_one) for q in (1e3, 1e5))
c_measured = (inv_a - inv_b) / (1e-3 - 1e-5)
assert abs(c_measured / C_BOUND - 1) < 0.03

# Logarithmic slopes in level width (not in V) and in solvent time
slopes = []
for q in (0.01, 1.0, 100.0):
    g = q * gamma_one
    span = 2 * np.log(1.1)
    s_g = np.log(full_rate(1.1 * g) / full_rate(g / 1.1)) / span
    s_t = np.log(full_rate(g, 1.1 * TAU) / full_rate(g, TAU / 1.1)) / span
    slopes.append((q, s_g, s_t))
assert slopes[0][1] > 0.97 and abs(slopes[0][2]) < 0.03
assert slopes[2][1] < 0.03 and slopes[2][2] < -0.97


# Finite level width: mean-force surface of the broadened level, infinitely wide flat band
def broad_surface(x, width):
    arg = 0.5 + (width / 2 + 1j * x) / (2 * np.pi * KT)
    return x**2 / (4 * LAM * KT) + 2 * loggamma(arg).real


def surface_gap(width):
    h = X[1] - X[0]
    jump = 2 * LAM * KT / h**2
    step = np.diff(broad_surface(X, width))
    leave = np.zeros(len(X))
    leave[:-1] += np.exp(-step / 2)
    leave[1:] += np.exp(step / 2)
    low = eigh_tridiagonal(jump * leave, -jump * np.ones(len(X) - 1),
                           eigvals_only=True, select='i', select_range=(0, 1))
    return low[1] / TAU


for width, pos in ((0.02, 0.03), (0.3, -0.1)):
    occ = quad(lambda a: expit(-(pos + width / 2 * np.tan(a)) / KT) / np.pi,
               -np.pi / 2, np.pi / 2, limit=400)[0]
    d = 1e-4
    force = KT * (broad_surface(pos + d, width) - broad_surface(pos - d, width)) / (2 * d)
    assert abs(force - (pos / (2 * LAM) - 0.5 + occ)) < 1e-5
gap_zero = surface_gap(0.0)
assert abs(gap_zero / (2 * K_S) - 1) < 0.01
width_flat = 4 * LAM / np.pi


def top_curvature(width):
    d = 1e-3
    return (broad_surface(d, width) + broad_surface(-d, width)
            - 2 * broad_surface(0.0, width)) / d**2


assert top_curvature(0.95 * width_flat) < 0 < top_curvature(1.05 * width_flat)
wide_widths = (KT, 0.1, 0.5, 2.0, 5.0)
wide_gaps = [surface_gap(w) for w in wide_widths]
assert all(g * TAU < 1 for g in wide_gaps)
assert abs(wide_gaps[-1] * TAU / (1 - width_flat / 5.0) - 1) < 0.02

# A fast share of the solvent response, averaged into the hopping rates
LAM_FAST = 0.2 * LAM
LAM_SLOW = LAM - LAM_FAST
XS = make_grid(LAM_SLOW)
sig = np.sqrt(2 * LAM_FAST * KT)
dev = np.linspace(-10 * sig, 10 * sig, 2001)
weight = np.exp(-dev**2 / (2 * sig**2)) / (sig * np.sqrt(2 * np.pi))
fill_fast = trapezoid(expit(-(XS[:, None] + LAM_FAST + dev) / KT) * weight, dev, axis=1)
empty_fast = trapezoid(expit((XS[:, None] - LAM_FAST + dev) / KT) * weight, dev, axis=1)
mid = np.abs(XS) < 0.5
assert np.allclose(np.log(fill_fast / empty_fast)[mid], -XS[mid] / KT, atol=1e-6)


def fast_rate(gamma):
    return two_state_rate(gamma * fill_fast, gamma * empty_fast, XS, LAM_SLOW, TAU)


assert abs(fast_rate(0.01 * gamma_one) / (0.01 * K_S) - 1) < 0.02

# Freely diffusing reactant: width decays as exp(-BETA z); narrow-level law, not valid at contact kappa 1000
BETA = 10.0          # 1/nm
layer_num = (trapezoid(curve / K_S, np.log(kappas)) + kappas[0])
assert 0.99 * np.log(1 + 1e3 / C_BOUND) < layer_num < 1.01 * np.log(1 + 1e3)

print(f"T = {TEMP:.2f} K, kT = {KT*1e3:.2f} meV")
print(f"lambda = {LAM:.2f} eV, tau = {TAU*1e12:.0f} ps, rho = {RHO:.1f} /eV")
print(f"diabatic barrier lambda/4 = {LAM/4:.3f} eV = {LAM/4/KT:.2f} kT")
print(f"hopping law, largest occupation error = {hop_error:.4f}")
print(f"k_S quadrature = {K_S:.3e} 1/s, closed form = {ks_lead:.3e} 1/s")
print(f"k_GR/gamma quadrature = {GOLDEN:.3e}, closed form = {golden_lead:.3e}")
print(f"leading correction pi^2 kT/(4 lambda) = {delta:.3f}")
w_one = HBAR * gamma_one
print(f"kappa=1: width = {w_one*1e3:.4f} meV, V = {np.sqrt(w_one/(2*np.pi*RHO))*1e3:.2f} meV")
print(f"closed-form kappa at that width = {kappa_lead:.3f}")
print(f"bound coefficient C = {C_BOUND:.3f}, from eigenvalues = {c_measured:.3f}")
print(f"pi^2/8 = {np.pi**2/8:.4f}")
print(f"k/series law: min {min(curve/series):.3f}, max {max(curve/series):.3f}")
for q, s_g, s_t in slopes:
    print(f"kappa={q:g}: dlnk/dlnGamma = {s_g:.3f}, dlnk/dlntau = {s_t:.3f}")
print("Table A: V meV | width meV | kappa | k_GR 1/s | series 1/s | k 1/s")
example = []
for v_mev in (1, 2, 5, 10, 20, 50, 100):
    width = 2 * np.pi * RHO * (v_mev * 1e-3)**2
    gamma = width / HBAR
    q = gamma / gamma_one
    k_now = full_rate(gamma)
    example.append((v_mev, width, gamma, k_now))
    print(f"{v_mev:4d} | {width*1e3:.4f} | {q:.3g} | {q*K_S:.3e} | {K_S*q/(1+q):.3e} | {k_now:.3e}")
print("Table B: V meV | plateau factor from width | k with 20% fast solvent 1/s")
for v_mev, width, gamma, k_now in example:
    print(f"{v_mev:4d} | {surface_gap(width)/gap_zero:.3f} | {fast_rate(gamma):.3e}")
print(f"barrier vanishes near width 4 lambda/pi = {width_flat:.3f} eV")
print(f"ceiling 1/tau = {1/TAU:.2e} 1/s")
for w, g in zip(wide_widths, wide_gaps):
    print(f"width {w:.4f} eV: relaxation rate x tau = {g*TAU:.3e}")
drift = np.sqrt(4 * LAM * HBAR / TAU)
print(f"level motion in hbar/kT = {drift*1e3:.2f} meV = {drift/KT:.2f} kT")
hot = 343.15
print(f"k_S at {hot:.2f} K, same tau = {limits(KB*hot)[1]:.3e} 1/s")
conductivity, gap_cm, capacity = 5e-3, 0.01, 10e-6   # S/cm, cm, F/cm2
rc_time = gap_cm / conductivity * capacity
print(f"cell: {conductivity*1e3:.0f} mS/cm, gap {gap_cm*10:.1f} mm, {capacity*1e6:.0f} uF/cm2")
print(f"cell charging time = {rc_time*1e6:.1f} us; 1/(2 k_S) = {1e6/(2*K_S):.3f} us")
print(f"distance decay of width beta = {BETA:.0f} /nm")
for q in (10.0, 100.0, 1000.0):
    layer = np.log(1 + q) / BETA
    print(f"contact kappa {q:g}: layer {layer:.3f} nm, constant {K_S*layer*1e-7:.3f} cm/s")
print("done: every assertion held")
```

It prints:

```
T = 298.15 K, kT = 25.69 meV
lambda = 0.80 eV, tau = 100 ps, rho = 0.3 /eV
diabatic barrier lambda/4 = 0.200 eV = 7.78 kT
hopping law, largest occupation error = 0.0069
k_S quadrature = 3.774e+06 1/s, closed form = 4.171e+06 1/s
k_GR/gamma quadrature = 6.166e-05, closed form = 6.610e-05
leading correction pi^2 kT/(4 lambda) = 0.079
kappa=1: width = 0.0403 meV, V = 4.62 meV
closed-form kappa at that width = 0.970
bound coefficient C = 1.169, from eigenvalues = 1.167
pi^2/8 = 1.2337
k/series law: min 0.979, max 1.002
kappa=0.01: dlnk/dlnGamma = 0.989, dlnk/dlntau = -0.011
kappa=1: dlnk/dlnGamma = 0.496, dlnk/dlntau = -0.504
kappa=100: dlnk/dlnGamma = 0.011, dlnk/dlntau = -0.989
Table A: V meV | width meV | kappa | k_GR 1/s | series 1/s | k 1/s
   1 | 0.0019 | 0.0468 | 1.766e+05 | 1.687e+05 | 1.682e+05
   2 | 0.0075 | 0.187 | 7.064e+05 | 5.950e+05 | 5.895e+05
   5 | 0.0471 | 1.17 | 4.415e+06 | 2.035e+06 | 1.991e+06
  10 | 0.1885 | 4.68 | 1.766e+07 | 3.109e+06 | 3.060e+06
  20 | 0.7540 | 18.7 | 7.064e+07 | 3.582e+06 | 3.564e+06
  50 | 4.7124 | 117 | 4.415e+08 | 3.742e+06 | 3.745e+06
 100 | 18.8496 | 468 | 1.766e+09 | 3.766e+06 | 3.773e+06
Table B: V meV | plateau factor from width | k with 20% fast solvent 1/s
   1 | 1.000 | 1.738e+05
   2 | 1.000 | 6.636e+05
   5 | 1.001 | 3.208e+06
  10 | 1.003 | 7.482e+06
  20 | 1.013 | 1.191e+07
  50 | 1.082 | 1.478e+07
 100 | 1.359 | 1.538e+07
barrier vanishes near width 4 lambda/pi = 1.019 eV
ceiling 1/tau = 1.00e+10 1/s
width 0.0257 eV: relaxation rate x tau = 1.144e-03
width 0.1000 eV: relaxation rate x tau = 3.135e-03
width 0.5000 eV: relaxation rate x tau = 6.064e-02
width 2.0000 eV: relaxation rate x tau = 5.233e-01
width 5.0000 eV: relaxation rate x tau = 7.979e-01
level motion in hbar/kT = 4.59 meV = 0.18 kT
k_S at 343.15 K, same tau = 9.563e+06 1/s
cell: 5 mS/cm, gap 0.1 mm, 10 uF/cm2
cell charging time = 20.0 us; 1/(2 k_S) = 0.133 us
distance decay of width beta = 10 /nm
contact kappa 10: layer 0.240 nm, constant 0.090 cm/s
contact kappa 100: layer 0.462 nm, constant 0.174 cm/s
contact kappa 1000: layer 0.691 nm, constant 0.261 cm/s
done: every assertion held
```
